# Thermal smearing and the product ρ0λ of a free-electron metal: a numerical check

```python
"""
Result under test: for a free-electron metal with energy-independent mean
free path lambda and fixed electron density n, the product rho0*lambda
rises with temperature by the relative amount
    (pi^2/12) x^2 + (7 pi^4/360) x^4 + ...,   x = kT/EF,
where rho0 is the bulk resistivity and EF the zero-temperature Fermi energy.
mu is the chemical potential, f the Fermi function, v the speed, k the
wave number. The reference side is a direct k-space quadrature of the
Boltzmann conductivity, with mu solved numerically from the density.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import hbar, e, m_e, k as k_B, pi
from scipy.optimize import brentq
from scipy.special import expit

NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
COSINES, COS_WEIGHTS = np.polynomial.legendre.leggauss(8)


def fermi_energy(density, mass=m_e):
    return (hbar * (3 * pi**2 * density)**(1 / 3))**2 / (2 * mass)


def k_grid(mu, kT, mass):
    """Radial nodes and weights, dense where the Fermi function varies."""
    k_low = np.sqrt(2 * mass * max(mu - 40 * kT, 0.0)) / hbar
    k_high = np.sqrt(2 * mass * (mu + 40 * kT)) / hbar
    pieces = [(k_low, k_high)]
    if k_low > 0:
        pieces.insert(0, (0.0, k_low))
    k = np.concatenate([a + (b - a) * (NODES + 1) / 2 for a, b in pieces])
    w = np.concatenate([(b - a) * WEIGHTS / 2 for a, b in pieces])
    return k, w


def electron_density(mu, kT, mass=m_e):
    k, w = k_grid(mu, kT, mass)
    energy = (hbar * k)**2 / (2 * mass)
    return np.sum(w * k**2 * expit((mu - energy) / kT)) / pi**2


def solve_mu(density, kT, mass=m_e):
    EF = fermi_energy(density, mass)
    y = brentq(lambda t: electron_density(t * EF, kT, mass) / density - 1,
               0.5, 1.1, xtol=1e-15, rtol=1e-15)
    return y * EF


def sigma_over_lambda(mu, kT, mass=m_e, power=0.0, E_ref=1.0):
    """Boltzmann integral; lambda varies as (E/E_ref)**power."""
    k, w = k_grid(mu, kT, mass)
    energy = (hbar * k)**2 / (2 * mass)
    speed = hbar * k / mass
    z = (energy - mu) / kT
    minus_df = expit(z) * expit(-z) / kT
    angular = 2 * pi * np.sum(COS_WEIGHTS * COSINES**2)
    radial = np.sum(w * k**2 * speed * (energy / E_ref)**power * minus_df)
    return e**2 / (4 * pi**3) * angular * radial


def cold_product(density):
    return (3 * pi**2)**(1 / 3) * hbar / (e**2 * density**(2 / 3))


def relative_rise(density, kT, mass=m_e, power=0.0):
    """Quadrature value of rho0*lambda against its zero-temperature value."""
    mu = solve_mu(density, kT, mass)
    EF = fermi_energy(density, mass)
    s = sigma_over_lambda(mu, kT, mass, power, EF)
    return 1 / (s * cold_product(density)) - 1


# Example inputs: round values in the regime of copper
n = 85e27
mean_free_path = 40e-9
T = 300.0
expansion_per_K = 1.7e-5
strain_0_to_300K = 0.003
trial_mass_ratio = 1.3
neck_ratio = 0.2

EF = fermi_energy(n)
kF = np.sqrt(2 * m_e * EF) / hbar
vF = hbar * kF / m_e
kT = k_B * T
x = kT / EF
C2 = pi**2 / 12
C4 = 7 * pi**4 / 360

# Zero-temperature product: nearly cold quadrature against the formula
cold_deviation = relative_rise(n, 1e-4 * EF)
assert abs(cold_deviation) < 1e-7

# Leading term at the working temperature
mu = solve_mu(n, kT)
rise = relative_rise(n, kT)
leading = C2 * x**2
assert abs(rise / leading - 1) < 2e-4
assert abs((1 - mu / EF) / leading - 1) < 2e-4

# Next terms of rho0*lambda and of mu; remainder is of relative order 10 x^2
x_test = 0.02
rise_test = relative_rise(n, x_test * EF)
c4_numeric = (rise_test - C2 * x_test**2) / x_test**4
assert abs(c4_numeric / C4 - 1) < 0.01
mu_test = solve_mu(n, x_test * EF) / EF
mu4_numeric = (1 - C2 * x_test**2 - mu_test) / x_test**4
assert abs(mu4_numeric / (pi**4 / 80) - 1) < 0.01

# Closed form with the logarithm, where smearing is strong
x_hot = 0.2
mu_hot = solve_mu(n, x_hot * EF)
log_energy = x_hot * EF * np.log1p(np.exp(mu_hot / (x_hot * EF)))
closed_hot = EF / log_energy - 1
rise_hot = relative_rise(n, x_hot * EF)
assert abs(closed_hot - rise_hot) < 1e-9
assert abs(EF / mu_hot - 1 - rise_hot) > 1e-4

# Fixed mu: conductivity per mean free path stays, density rises
fixed_mu_change = sigma_over_lambda(EF, kT) * cold_product(n) - 1
density_rise = electron_density(EF, kT) / n - 1
assert abs(fixed_mu_change) < 1e-10
assert abs(density_rise / (pi**2 / 8 * x**2) - 1) < 1e-3

# Mean inverse speed of the occupied states
k_hot, w_hot = k_grid(mu_hot, x_hot * EF, m_e)
occupied = expit((mu_hot - (hbar * k_hot)**2 / (2 * m_e)) / (x_hot * EF))
n_inverse_speed = np.sum(w_hot * k_hot * occupied) * m_e / (hbar * pi**2)
from_speed = 2 * e**2 / (3 * m_e) * n_inverse_speed
assert abs(from_speed / sigma_over_lambda(mu_hot, x_hot * EF) - 1) < 1e-9

# Energy-dependent mean free path; remainder is of order 100 x^2
power_results = []
for s in (-0.5, 0.0, 0.5, 1.0, 2.0):
    numeric = relative_rise(n, 0.01 * EF, power=s) / 0.01**2
    formula = (1 + s) * (1 - 2 * s) * C2
    assert abs(numeric - formula) < 0.02
    power_results.append((s, numeric, relative_rise(n, kT, power=s)))

# Band mass: cold product unchanged, thermal term grows as mass squared
heavy = trial_mass_ratio * m_e
heavy_cold = relative_rise(n, 1e-4 * fermi_energy(n, heavy), heavy)
heavy_rise = relative_rise(n, kT, heavy)
assert abs(heavy_cold) < 1e-7
assert abs(heavy_rise / rise / trial_mass_ratio**2 - 1) < 1e-3

# Thermal expansion: product follows the square of the linear dimension
n_expanded = n / (1 + strain_0_to_300K)**3
mu_expanded = solve_mu(n_expanded, kT)
expansion_change = (sigma_over_lambda(mu, kT)
                    / sigma_over_lambda(mu_expanded, kT) - 1)
assert abs(expansion_change - ((1 + strain_0_to_300K)**2 - 1)) < 1e-6
equal_heating = rise / (2 * expansion_per_K)

# Fermi-surface area law on a spheroid with semi-axes 1, 1, sqrt(M):
# the integral of |v| delta(E - EF) over k-space must equal the area
M = 3.0
u, wu = NODES, WEIGHTS
speed_integral = 2 * pi * np.sum(wu * np.sqrt(M * (1 - u**2) + u**2))
ecc = np.sqrt(1 - 1 / M)
spheroid_area = 2 * pi * (1 + np.sqrt(M) / ecc * np.arcsin(ecc))
assert abs(speed_integral / spheroid_area - 1) < 1e-10
neck_fraction = 8 * pi * neck_ratio**2 / (4 * pi)

rho_lambda_0 = cold_product(n)
rho_lambda_T = 1 / sigma_over_lambda(mu, kT)
rho0 = rho_lambda_T / mean_free_path
tau = mean_free_path / vF
T_one_percent = np.sqrt(0.01 / C2) * EF / k_B

print(f"electron density n = {n * 1e-27:.1f} nm^-3")
print(f"mean free path = {mean_free_path * 1e9:.1f} nm")
print(f"temperature = {T:.0f} K")
print(f"Fermi wave number = {kF * 1e-9:.3f} nm^-1")
print(f"Fermi speed = {vF:.4e} m/s")
print(f"Fermi energy EF = {EF / e:.4f} eV")
print(f"Fermi temperature = {EF / k_B:.0f} K")
print(f"kT = {kT / e:.6f} eV")
print(f"x = kT/EF = {x:.5e} (no unit)")
print(f"x squared = {x**2:.5e} (no unit)")
print(f"pi^2/12 = {C2:.6f} (no unit)")
print(f"drop of mu below EF = {(EF - mu) / e * 1e6:.2f} microeV")
print(f"rho0*lambda at 0 K = {rho_lambda_0 * 1e16:.4f} 1e-16 ohm m^2")
print(f"same, converted = {rho_lambda_0 * 1e17:.3f} microohm cm nm")
print(f"rise of rho0*lambda = {(rho_lambda_T - rho_lambda_0):.4e} ohm m^2")
print(f"relative rise, quadrature = {rise:.5e} (no unit)")
print(f"relative rise, leading term = {leading:.5e} (no unit)")
print(f"next term at 300 K = {C4 * x**4:.3e} (no unit)")
print(f"x^4 coefficient, quadrature = {c4_numeric:.4f} (no unit)")
print(f"x^4 coefficient, formula = {C4:.4f} (no unit)")
print(f"bulk resistivity rho0 = {rho0 * 1e8:.4f} microohm cm")
print(f"part of rho0 due to smearing = {rho0 * rise * 1e8:.3e} microohm cm")
print(f"relative rise at 400 K = {relative_rise(n, k_B * 400):.4e} (no unit)")
print(f"leading term is 1 percent at = {T_one_percent:.0f} K")
print(f"fixed mu: density rise = {density_rise:.4e} (no unit)")
print(f"x = 0.2: rise, quadrature = {rise_hot:.6f} (no unit)")
print(f"x = 0.2: rise, closed form = {closed_hot:.6f} (no unit)")
print(f"x = 0.2: EF/mu - 1 = {EF / mu_hot - 1:.6f} (no unit)")
for s, coefficient, change in power_results:
    # adding 0.0 after rounding removes a negative zero
    c_print = round(coefficient, 4) + 0.0
    r_print = round(change * 1e5, 3) + 0.0
    print(f"s = {s:4.1f}: x^2 coefficient {c_print:.4f},"
          f" change at 300 K {r_print:.3f} 1e-5")
print(f"expansion coefficient, rough = {expansion_per_K:.1e} K^-1")
print(f"strain 0 to 300 K, rough = {strain_0_to_300K * 100:.1f} percent")
print(f"rise from this expansion = {expansion_change * 100:.3f} percent")
print(f"expansion rise / smearing rise = {expansion_change / rise:.0f}")
print(f"heating with equal expansion effect = {equal_heating:.2f} K")
print(f"trial band mass = {trial_mass_ratio:.1f} electron masses")
print(f"relative rise at trial mass = {heavy_rise:.4e} (no unit)")
print(f"scattering time = {tau * 1e15:.2f} fs")
print(f"collision broadening hbar/tau = {hbar / tau / e * 1e3:.2f} meV")
print(f"1/(kF lambda) = {1 / (kF * mean_free_path):.3e} (no unit)")
print(f"its square = {1 / (kF * mean_free_path)**2:.3e} (no unit)")
print(f"neck radius / kF, rough = {neck_ratio:.1f} (no unit)")
print(f"eight neck discs / sphere area = {neck_fraction * 100:.0f} percent")
print("no test failed")
```

Printed output:

```
electron density n = 85.0 nm^-3
mean free path = 40.0 nm
temperature = 300 K
Fermi wave number = 13.602 nm^-1
Fermi speed = 1.5747e+06 m/s
Fermi energy EF = 7.0494 eV
Fermi temperature = 81804 K
kT = 0.025852 eV
x = kT/EF = 3.66728e-03 (no unit)
x squared = 1.34490e-05 (no unit)
pi^2/12 = 0.822467 (no unit)
drop of mu below EF = 77.98 microeV
rho0*lambda at 0 K = 6.5743 1e-16 ohm m^2
same, converted = 65.743 microohm cm nm
rise of rho0*lambda = 7.2723e-21 ohm m^2
relative rise, quadrature = 1.10617e-05 (no unit)
relative rise, leading term = 1.10613e-05 (no unit)
next term at 300 K = 3.426e-10 (no unit)
x^4 coefficient, quadrature = 1.8988 (no unit)
x^4 coefficient, formula = 1.8941 (no unit)
bulk resistivity rho0 = 1.6436 microohm cm
part of rho0 due to smearing = 1.818e-05 microohm cm
relative rise at 400 K = 1.9666e-05 (no unit)
leading term is 1 percent at = 9020 K
fixed mu: density rise = 1.6592e-05 (no unit)
x = 0.2: rise, quadrature = 0.035006 (no unit)
x = 0.2: rise, closed form = 0.035006 (no unit)
x = 0.2: EF/mu - 1 = 0.036725 (no unit)
s = -0.5: x^2 coefficient 0.8228, change at 300 K 1.106 1e-5
s =  0.0: x^2 coefficient 0.8227, change at 300 K 1.106 1e-5
s =  0.5: x^2 coefficient 0.0000, change at 300 K 0.000 1e-5
s =  1.0: x^2 coefficient -1.6445, change at 300 K -2.212 1e-5
s =  2.0: x^2 coefficient -7.3958, change at 300 K -9.954 1e-5
expansion coefficient, rough = 1.7e-05 K^-1
strain 0 to 300 K, rough = 0.3 percent
rise from this expansion = 0.601 percent
expansion rise / smearing rise = 543
heating with equal expansion effect = 0.33 K
trial band mass = 1.3 electron masses
relative rise at trial mass = 1.8695e-05 (no unit)
scattering time = 25.40 fs
collision broadening hbar/tau = 25.91 meV
1/(kF lambda) = 1.838e-03 (no unit)
its square = 3.378e-06 (no unit)
neck radius / kF, rough = 0.2 (no unit)
eight neck discs / sphere area = 8 percent
no test failed
```
